# The Pauli-Fierz Hamiltonian from velocity to length form, nuclear dipole included

## A splitting that depends on the nuclear charge

Take one electron and one mobile nucleus on a line, bound to each other and to a fixed neutral frame, and place them in a cavity whose single mode is nearly resonant with the vibration. For the parameters given below, the two mixed light-vibration transitions are split by 0.0053 hartree. If the field is coupled to the electron's dipole only, with nothing else changed, the computed splitting is 0.0167 hartree, about three times as large.

When the nuclei move and the mode lies near a vibration, as here, leaving the nuclear part out of the dipole can therefore change the light-matter coupling by a large factor. These notes derive where it comes from, why it appears inside a complete square, and what must change elsewhere if its nuclear part is left out.

## The starting Hamiltonian

Atomic units are used, with $\hbar=e=m_e=4\pi\epsilon_0=1$. Particle $j$, electron or nucleus, has charge $z_j$ (so $z=-1$ for an electron), mass $m_j$, position $\mathbf r_j$ and momentum $\mathbf p_j=-i\nabla_j$. The instantaneous Coulomb energy, together with any static external potential, is $V$; it depends on positions only.

In Coulomb gauge we keep a finite set of real transverse cavity modes $\mathbf u_a(\mathbf r)$, with $\int\mathbf u_a\cdot\mathbf u_b\,d^3r=\delta_{ab}$ and frequencies $\omega_a>0$. The vector potential is
$$\mathbf A(\mathbf r)=\sqrt{4\pi}\sum_a\mathbf u_a(\mathbf r)Q_a,\qquad [Q_a,P_b]=i\delta_{ab}.$$
The transverse electric field is $\mathbf E=-\partial_t\mathbf A=-\sqrt{4\pi}\sum_a\mathbf u_aP_a$, because $P_a=\dot Q_a$. Its energy is
$$\frac1{8\pi}\int\mathbf E^2d^3r=\frac12\sum_aP_a^2 .$$
The magnetic energy is likewise $\frac12\sum_a\omega_a^2Q_a^2$, since $\nabla\times\nabla\times\mathbf u_a=(\omega_a^2/c^2)\mathbf u_a$.

An electron's Pauli-Fierz kinetic energy is $[\boldsymbol\sigma\cdot(\mathbf p-z\mathbf A)]^2/2m$, which equals $[(\mathbf p-z\mathbf A)^2-z\,\boldsymbol\sigma\cdot\nabla\times\mathbf A]/2m$. In the long-wavelength approximation the molecule is much smaller than the distance over which $\mathbf u_a$ varies, and $\mathbf A(\mathbf r)$ is replaced by its value at the molecular position $\mathbf r_0$. All gradients of $\mathbf A$ are dropped, including the curl, so the spin term goes, as does the corresponding term for a nuclear spin. With
$$\boldsymbol\lambda_a=\sqrt{4\pi}\,\mathbf u_a(\mathbf r_0),\qquad \mathbf A=\sum_a\boldsymbol\lambda_aQ_a,$$
the velocity form is
$$H_V=\sum_j\frac{(\mathbf p_j-z_j\mathbf A)^2}{2m_j}+V+\frac12\sum_a\left(P_a^2+\omega_a^2Q_a^2\right).$$
The sum over $j$ includes the nuclei. Each moving charge carries a current, and each current couples to $\mathbf A$.

## Removing the vector potential from the kinetic energy

Define the total dipole and a unitary operator,
$$\mathbf d=\sum_jz_j\mathbf r_j,\qquad U=e^{i\theta},\qquad \theta=\mathbf A\cdot\mathbf d=\sum_aQ_a\,\boldsymbol\lambda_a\cdot\mathbf d .$$
All coordinates $Q_a$ and $\mathbf r_j$ commute, so $\theta$ is an ordinary real function of them. For any wave function $\Phi$,
$$\mathbf p_j\,(e^{i\theta}\Phi)=-i\nabla_j(e^{i\theta}\Phi)=e^{i\theta}\left(\mathbf p_j+\nabla_j\theta\right)\Phi .$$
Here $\nabla_j\theta=z_j\mathbf A$, because $\mathbf A$ is uniform. Multiplying from the left by $U^\dagger=e^{-i\theta}$ gives
$$U^\dagger\mathbf p_jU=\mathbf p_j+z_j\mathbf A .$$
Since $U^\dagger\mathbf AU=\mathbf A$, the vector potential cancels:
$$U^\dagger(\mathbf p_j-z_j\mathbf A)U=\mathbf p_j,\qquad U^\dagger(\mathbf p_j-z_j\mathbf A)^2U=\mathbf p_j^2 .$$
The potential $V$ and the magnetic term $\omega_a^2Q_a^2$ contain coordinates only and are unchanged.

The mode momentum is changed, however. The same differentiation with respect to $Q_a$ uses $\partial\theta/\partial Q_a=\boldsymbol\lambda_a\cdot\mathbf d$, so
$$U^\dagger P_aU=P_a+\boldsymbol\lambda_a\cdot\mathbf d .$$
The coupling has moved from the particle momenta to the mode momenta:
$$U^\dagger H_VU=\sum_j\frac{\mathbf p_j^2}{2m_j}+V+\frac12\sum_a\left[(P_a+\boldsymbol\lambda_a\cdot\mathbf d)^2+\omega_a^2Q_a^2\right].$$

In $H_V$ the term $\mathbf A^2=\sum_{ab}\boldsymbol\lambda_a\cdot\boldsymbol\lambda_b\,Q_aQ_b$ couples different modes directly. Here each mode has its own square, and modes influence one another through the shared dipole.

## Exchanging mode coordinate and momentum

The length form is usually written with the dipole next to a coordinate. This takes a quarter rotation in the phase space of each mode. Introduce
$$b_a=\sqrt{\frac{\omega_a}2}\left(Q_a+\frac{iP_a}{\omega_a}\right),\qquad N_a=b_a^\dagger b_a,\qquad F=\prod_ae^{-i\pi N_a/2}.$$
Drop the index for one mode. Acting on a number state,
$$F^\dagger bF|n\rangle=e^{i\pi(n-1)/2}\sqrt n\,e^{-i\pi n/2}|n-1\rangle=-i\,b|n\rangle ,$$
so $F^\dagger bF=-ib$ and $F^\dagger b^\dagger F=ib^\dagger$. Inverting the definition of $b$ gives
$$Q=\frac{b+b^\dagger}{\sqrt{2\omega}},\qquad P=-i\sqrt{\frac\omega2}\,(b-b^\dagger).$$
Therefore
$$F^\dagger QF=\frac{-i(b-b^\dagger)}{\sqrt{2\omega}}=\frac P\omega,\qquad F^\dagger PF=-\sqrt{\frac\omega2}\,(b+b^\dagger)=-\omega Q .$$
In the new representation we write $q_a,p_a$ for the canonical pair, to avoid reading them as the old physical quantities. The substitution is $Q_a\to p_a/\omega_a$, $P_a\to-\omega_aq_a$. It preserves the commutator: $[p/\omega,-\omega q]=-[p,q]=i$.

The two squares become
$$\omega_a^2Q_a^2\to p_a^2,\qquad (P_a+\boldsymbol\lambda_a\cdot\mathbf d)^2\to(-\omega_aq_a+\boldsymbol\lambda_a\cdot\mathbf d)^2=(\omega_aq_a-\boldsymbol\lambda_a\cdot\mathbf d)^2 .$$
The operator $F$ does not act on the particles, so $H_L=F^\dagger U^\dagger H_VUF$ is
$$\boxed{H_L=\sum_j\frac{\mathbf p_j^2}{2m_j}+V+\frac12\sum_a\left[p_a^2+(\omega_aq_a-\boldsymbol\lambda_a\cdot\mathbf d)^2\right]}$$
with electrons and nuclei both in $\mathbf d$.

The two Hamiltonians have the same spectrum because they are unitarily equivalent. No expansion in $\boldsymbol\lambda_a$ was made; the approximations are those already contained in $H_V$.

Neutrality was not used. For total charge $z_{\rm tot}$, moving the origin by $\mathbf R_0$ changes $\mathbf d$ to $\mathbf d-z_{\rm tot}\mathbf R_0$. The constant is absorbed by replacing $q_a$ with $q_a-z_{\rm tot}\boldsymbol\lambda_a\cdot\mathbf R_0/\omega_a$, which is a unitary displacement, so the spectrum does not depend on the origin.

## What the new coordinate means

At the molecule the transverse field in the velocity form is $\mathbf E=-\sum_a\boldsymbol\lambda_aP_a$. The two transformations turn it into
$$\mathbf E\to\sum_a\boldsymbol\lambda_a(\omega_aq_a-\boldsymbol\lambda_a\cdot\mathbf d).$$
Thus $\omega_aq_a$ alone is not the electric field. It is the field amplitude plus the molecular polarization projected on the mode, that is, a displacement-field amplitude. The complete square is twice the electric energy of the mode, and $p_a^2$ is twice its magnetic energy.

The photon number must be transformed too. The operator $N_a$ of the velocity form becomes
$$\frac{p_a^2+(\omega_aq_a-\boldsymbol\lambda_a\cdot\mathbf d)^2}{2\omega_a}-\frac12,$$
which differs from the expression built from $p_a$ and $q_a$ alone.

In a bound eigenstate of $H_V$, $\langle P_a\rangle=\langle i[H_V,Q_a]\rangle=0$. In the length form the same statement reads
$$\omega_a\langle q_a\rangle=\boldsymbol\lambda_a\cdot\langle\mathbf d\rangle .$$
A molecule whose permanent dipole has a component along $\boldsymbol\lambda_a$ has a displaced $q_a$, yet there is no mean transverse field.

## The worked model

The electron is at $x$ with charge $-1$ and mass 1; the nucleus is at $X$ with charge $+1$ and mass $M=20$. In atomic units the potential is
$$V=\frac{0.7}2(x-X)^2+\frac{0.3}2x^2+\frac{0.6}2X^2+0.02\,(x-X)^4+0.2\,x .$$
The last term gives the system a permanent dipole. The mode has $\omega=0.2$ hartree and $\lambda=0.1$. For a mode with $|\mathbf u(\mathbf r_0)|^2=1/V_{\rm eff}$, this means $V_{\rm eff}=4\pi/\lambda^2=1257$ bohr$^3$. In the empty mode $\langle P^2\rangle=\omega/2$, so the root-mean-square vacuum field is $\lambda\sqrt{\omega/2}=0.0316$ atomic units. These are round model values, not those of a particular molecule or cavity. The coupling is very large: this $V_{\rm eff}$ is a cube of side 10.8 bohr, whereas the wavelength $2\pi c/\omega$ is about 4300 bohr, and a cube of half a wavelength, $1.0\times10^{10}$ bohr$^3$, would give $\lambda\approx3.5\times10^{-5}$. The nucleus is about 92 times lighter than a proton, and its vibration, near 0.2 hartree or 5.4 eV, lies far above those of real molecules.

The energies come from diagonalization in products of harmonic-oscillator functions: 16 for the electron, 12 for the nucleus and 16 for the mode. Without the cavity, the first transition of the matter lies at 0.1997 hartree, close to the mode frequency. The lowest three coupled levels, in hartree, are

| Level | from $H_V$ | from $H_L$ |
|---|---|---|
| 0 | 0.692278 | 0.692278 |
| 1 | 0.889007 | 0.889007 |
| 2 | 0.894329 | 0.894329 |

The transitions from the ground state lie at 0.19673 and 0.20205 hartree. Their splitting is 0.0053 hartree, or 0.145 eV.

The ground state also shows the meaning of $q$. The mean dipole is 0.1311 and $\langle q\rangle=0.0655$, so $\omega\langle q\rangle=0.2\times0.0655=0.0131$ equals $\lambda\langle d\rangle=0.1\times0.1311=0.0131$. The velocity form gives $\langle P^2\rangle=0.1038$ hartree, and the length form gives the same value for $\langle(\omega q-\lambda d)^2\rangle$. The quantity $\omega^2\langle q^2\rangle$ is 0.1006 hartree and is a different observable.

## Why dropping the nuclear dipole triples the splitting

A harmonic estimate explains the factor. Omit the quartic term, and let the nucleus oscillate at frequency $\omega$. Measured from equilibrium, the electron obeys $\ddot x=-0.7(x-X)-0.3x$. With $\ddot x=-\omega^2x$,
$$x=\frac{0.7}{0.7+0.3-0.04}X=0.73\,X .$$
The electron largely follows the nucleus and screens it. The total dipole oscillates as $X-x=0.27X$, whereas the electronic dipole alone oscillates as $-0.73X$. Call the coefficient $\zeta$.

Near resonance, consider the two states with one vibrational quantum or one mode quantum. The cross term of the square, $-\omega\lambda qd$, couples them. The oscillator matrix elements are $q_{01}=1/\sqrt{2\omega}$ and, with the vibration also at $\omega$, $X_{01}=1/\sqrt{2M\omega}$. Two degenerate levels split by twice the coupling:
$$\Delta\simeq2\omega\lambda|\zeta|\frac1{\sqrt{2\omega}}\frac1{\sqrt{2M\omega}}=\frac{\lambda|\zeta|}{\sqrt M}.$$
For the total dipole this gives $0.1\times0.27/\sqrt{20}=0.0060$ hartree; for the electronic dipole, $0.1\times0.73/\sqrt{20}=0.0163$ hartree. The diagonalizations give 0.0053 and 0.0167. The quartic term stiffens the bond on average, so the electron follows the nucleus more closely. This moves both estimates towards the computed values, though its share of the remaining difference was not calculated separately.

The factor of three belongs to this model. The total dipole measures the nuclear charge minus its screening by the electron; the truncated dipole keeps the screening and loses the nuclear charge. If the electron follows as $x=rX$ with $0<r<1$, the estimate gives the ratio of the two splittings as $r/(1-r)$. It exceeds one for $r>1/2$, as here, equals one at $r=1/2$, where the two splittings agree by accident, and falls below one for a weaker bond.

## An electronic transformation is allowed, if completed

One may transform the electrons alone. Write $\mathbf d=\mathbf d_e+\mathbf d_n$ for the electronic and nuclear parts, and use $U_e=e^{i\mathbf A\cdot\mathbf d_e}$. The electronic momenta lose their vector potential, as before. A nuclear momentum $\mathbf P_K$ commutes with $\mathbf d_e$, so its coupling survives. After the rotation $F$, with $\mathbf A\to\sum_a\boldsymbol\lambda_ap_a/\omega_a$, the result is
$$H_M=\sum_i\frac{\mathbf p_i^2}2+\sum_K\frac1{2M_K}\left(\mathbf P_K-Z_K\sum_a\frac{\boldsymbol\lambda_ap_a}{\omega_a}\right)^2+V+\frac12\sum_a\left[p_a^2+(\omega_aq_a-\boldsymbol\lambda_a\cdot\mathbf d_e)^2\right].$$
Here $i$ labels electrons, and $K$ labels nuclei of charge $Z_K$ and mass $M_K$. This mixed form is equivalent to $H_V$. The faulty Hamiltonian behind the splitting of 0.0167 hartree keeps $\mathbf d_e$ in the square but replaces the nuclear kinetic energy by $\mathbf P_K^2/2M_K$. It has discarded the nuclear current.

A further unitary operator connects $H_M$ to $H_L$:
$$T=\exp\left(i\sum_a\frac{p_a\,\boldsymbol\lambda_a\cdot\mathbf d_n}{\omega_a}\right).$$
Differentiating its phase with respect to $\mathbf R_K$ gives $T^\dagger\mathbf P_KT=\mathbf P_K+Z_K\sum_a\boldsymbol\lambda_ap_a/\omega_a$, which cancels the nuclear coupling. From $[p_a,q_a]=-i$ one also has $T^\dagger q_aT=q_a-\boldsymbol\lambda_a\cdot\mathbf d_n/\omega_a$. The square then becomes
$$(\omega_aq_a-\boldsymbol\lambda_a\cdot\mathbf d_n-\boldsymbol\lambda_a\cdot\mathbf d_e)^2=(\omega_aq_a-\boldsymbol\lambda_a\cdot\mathbf d)^2 .$$
The nuclear dipole enters the square as the nuclear current leaves the kinetic energy.

**Clamped nuclei.** If the nuclei are fixed, their kinetic energy is absent and $\mathbf d_n$ is a constant. The operator $T$ is then a plain displacement of the mode, and the energies are the same with or without $\mathbf d_n$. In the model with $X$ held at 0.5 bohr, and the constant $0.6X^2/2$ omitted, the ground energy is 0.698625 hartree with either dipole. The mean of $q$ differs by $\lambda X/\omega=0.1\times0.5/0.2=0.25$. This freedom is lost when nuclei move, because a displacement depending on $\mathbf R_K$ acts on $\mathbf P_K$.

## Why the square must stay complete

Expanding the square gives
$$\frac12(\omega_aq_a-\boldsymbol\lambda_a\cdot\mathbf d)^2=\frac12\omega_a^2q_a^2-\omega_aq_a\boldsymbol\lambda_a\cdot\mathbf d+\frac12(\boldsymbol\lambda_a\cdot\mathbf d)^2 .$$
The last term is the dipole self-energy. At fixed $\mathbf d$, the first two terms have their minimum at $\omega_aq_a=\boldsymbol\lambda_a\cdot\mathbf d$, where they sum to $-\frac12(\boldsymbol\lambda_a\cdot\mathbf d)^2$. The self-energy cancels this exactly. Without it, an electron can lower the energy without limit by moving away, if $V$ stays bounded at large distance along a direction coupled to the mode.

A trial state shows the size of the effect. Put an electron in the potential $-1/\sqrt{x^2+1}$ of a fixed unit positive charge at the origin. Give it the wave function proportional to $e^{-(x-D)^2/2}$, and centre the mode's ground-state Gaussian at $q=-\lambda D/\omega$, since $d=-x$. At $D=100$ bohr the contributions, in hartree, are:

- electronic kinetic energy, $1/4$;
- attraction, close to $-1/D=-0.01$;
- zero-point energy of the mode, $\omega/2=0.1$;
- dipole fluctuation left in the square, $\frac12\lambda^2\times\frac12=0.0025$.

They add up to 0.3425. Removing the self-energy subtracts $\frac12\lambda^2(D^2+\frac12)=50.0025$ and leaves $-49.66$. At $D=200$ bohr the corresponding energies are 0.3475 and $-199.655$ hartree.

In the worked model the bond potential grows faster than $\frac12\lambda^2d^2$, so a ground state survives the omission. Its energy falls from 0.6923 to 0.6897 hartree, while the two transitions move by less than 0.0001 hartree. Nearly unchanged transitions in a confined model are thus no evidence that the term can be dropped in general.

## Where the equivalence ends

The cancellation in the kinetic energy by the phase $\theta=\mathbf A\cdot\mathbf d$ needs a uniform $\mathbf A$. If the field varies across the molecule, $\nabla_j(\mathbf A\cdot\mathbf d)$ is no longer $z_j\mathbf A$. A variation without curl can still be removed by a phase built from line integrals of $\mathbf A$, which adds higher electric multipoles to the dipole inside the square. A curl cannot be removed by any phase, because a gradient has no curl, and it leaves magnetic terms.

It also needs the full particle space. The shift of $\mathbf p_j$ rests on $[x,p]=i$. In a space of finite dimension the trace of a commutator vanishes while the trace of $i$ does not, so this relation cannot hold there. Cutting both forms to the same few molecular levels therefore need not give equal spectra. In the oscillator bases used above, the lowest four levels of the two forms differ by at most $3.2\times10^{-10}$ hartree, so truncation spoils the equivalence for these low states by no more than that. Convergence of the levels themselves with basis size was not tested separately.

Finally, the rotation $F$ requires $\omega_a>0$, and the mode set was taken finite. When modes are added, each brings its own $\frac12(\boldsymbol\lambda_a\cdot\mathbf d)^2$, and the sum must remain finite for $H_L$ to be used as written.
